**Cross-section of a copper line from its resistance slope**

The program tests A = L ρ′/R′, where A is the conducting cross-section, L the line length, ρ′ the temperature slope of the resistivity and R′ that of the resistance. For L = 100 µm, ρ′ = 6.8e-11 ohm m/K and R′ = 10 ohm/K, the area is 680 nm². The line is simulated as a chain of 400 resistors whose node potentials follow from current conservation, and the slope is taken by a finite difference in temperature. The program asserts that the formula recovers the area put into the chain for several areas and residual resistivities, with a constant contact resistance in series. It also asserts the formulas for a periodically varying section, free isotropic expansion and a parallel liner of constant resistance. The output shows that ignoring the residual resistivity in the resistance itself gives 340 nm² in the model case. For the chosen parameters, the varying section, expansion and liner each change the area by about 1 to 4 percent.

## Check in Python

```python
"""Cross-section of a metal line from its resistance slope.

Result under test: A = L * rho_slope / R_slope
  A         conducting cross-section (m^2)
  L         line length (m)
  rho_slope temperature derivative of resistivity (ohm m / K)
  R_slope   temperature derivative of resistance (ohm / K)
The line is simulated as a resistor chain whose node potentials follow from
current conservation; its resistance is then differentiated numerically.
"""
import numpy as np
from scipy.linalg import solve_banded

NM2 = 1e-18                 # one square nanometre in m^2
length = 100e-6             # m
R_slope_given = 10.0        # ohm / K
rho_slope = 6.8e-11         # ohm m / K
T_ref = 300.0               # K
rho_thermal = 2.0e-8        # ohm m at T_ref, round model value
rho_residual = 2.0e-8       # ohm m, round model value
alpha = 2.0e-5              # 1 / K, round model value
modulation = 0.20           # relative amplitude of section variation
liner_ratio = 50.0          # liner resistance / copper resistance at T_ref


def extract_area(resistance_slope):
    return length * rho_slope / resistance_slope


def chain_resistance(T, area, residual=rho_residual, wave=0.0, expansion=0.0):
    """Resistance from the current driven by 1 volt through a resistor chain."""
    n = 400
    stretch = 1.0 + expansion * (T - T_ref)
    x = (np.arange(n) + 0.5) / n
    section = area * (1.0 + wave * np.cos(8.0 * np.pi * x)) * stretch**2
    rho = residual + rho_thermal + rho_slope * (T - T_ref)
    g = section / (rho * length * stretch / n)
    bands = np.zeros((3, n - 1))
    bands[0, 1:] = -g[1:-1]
    bands[1] = g[:-1] + g[1:]
    bands[2, :-1] = -g[1:-1]
    source = np.zeros(n - 1)
    source[0] = g[0]        # left end at 1 volt, right end at 0 volt
    potential = solve_banded((1, 1), bands, source)
    return 1.0 / (g[-1] * potential[-1])


def slope_at_ref(resistance, step=0.5):
    return (resistance(T_ref + step) - resistance(T_ref - step)) / (2 * step)


def close(a, b, tolerance=1e-6):
    # allows for rounding in the chain solution and the finite difference
    return abs(a / b - 1.0) < tolerance


# Main result: a 20 nm by 34 nm line must show the given resistance slope.
area = extract_area(R_slope_given)
box_area = 20e-9 * 34e-9
slope_box = slope_at_ref(lambda T: chain_resistance(T, box_area))
assert close(slope_box, R_slope_given)
assert close(area, box_area)

# Other areas and residual resistivities, with a constant contact resistance.
for true_area in (300 * NM2, 900 * NM2, 2500 * NM2):
    for residual in (0.0, 1.0e-8, 5.0e-8):
        s = slope_at_ref(
            lambda T: 50.0 + chain_resistance(T, true_area, residual))
        assert close(extract_area(s), true_area)

# Ignoring the residual part in the resistance itself gives a wrong area.
R_ref = chain_resistance(T_ref, area)
area_from_R = length * rho_thermal / R_ref
assert close(area_from_R, area * rho_thermal / (rho_thermal + rho_residual))

# Varying section: the slope returns the harmonic mean.
slope_wave = slope_at_ref(lambda T: chain_resistance(T, area, wave=modulation))
area_wave = extract_area(slope_wave)
assert close(area_wave, area * np.sqrt(1.0 - modulation**2))

# Free isotropic expansion: the corrected formula recovers the true area.
rho_ref = rho_thermal + rho_residual
slope_exp = slope_at_ref(lambda T: chain_resistance(T, area, expansion=alpha))
corrected_slope = rho_slope - alpha * rho_ref
assert close(length * corrected_slope / slope_exp, area)
assert not close(extract_area(slope_exp), area, 1e-3)
area_expansion = length * corrected_slope / R_slope_given

# Parallel liner of constant resistance: the apparent area is too large.
R_liner = liner_ratio * R_ref


def with_liner(T):
    return 1.0 / (1.0 / chain_resistance(T, area) + 1.0 / R_liner)


slope_liner = slope_at_ref(with_liner)
area_liner = extract_area(slope_liner)
assert close(area_liner / area, (1.0 + R_ref / R_liner)**2)

# Effect of a resistivity slope that is 5 percent larger.
area_steeper = length * (1.05 * rho_slope) / R_slope_given

print(f"Line length: {length * 1e6:.0f} micrometre")
print(f"Given resistance slope: {R_slope_given:.1f} ohm/K")
print(f"Given resistivity slope: {rho_slope:.1e} ohm m/K")
print(f"Extracted area: {area:.2e} m^2")
print(f"Extracted area: {area / NM2:.1f} nm^2")
print(f"Side of equivalent square: {np.sqrt(area) * 1e9:.1f} nm")
print(f"Slope of simulated 20 nm x 34 nm line: {slope_box:.4f} ohm/K")
print(f"Model thermal resistivity at 300 K: {rho_thermal:.1e} ohm m")
print(f"Model residual resistivity: {rho_residual:.1e} ohm m")
for T in (290.0, 300.0, 310.0):
    print(f"Resistance at {T:.0f} K: {chain_resistance(T, area):.1f} ohm")
print(f"Wrong area, residual part ignored: {area_from_R / NM2:.1f} nm^2")
print(f"Section modulation amplitude: {100 * modulation:.0f} percent")
print(f"Effective area with modulation: {area_wave / NM2:.1f} nm^2")
print(f"Model expansion coefficient: {alpha:.1e} 1/K")
print(f"Expansion term alpha*rho: {alpha * rho_ref:.1e} ohm m/K")
print(f"Area corrected for free expansion: {area_expansion / NM2:.1f} nm^2")
print(f"Liner to copper resistance ratio: {liner_ratio:.0f} (no unit)")
print(f"Total slope with liner: {slope_liner:.3f} ohm/K")
print(f"Apparent area with liner: {area_liner / NM2:.1f} nm^2")
print(f"Area if resistivity slope is 5% larger: {area_steeper / NM2:.1f} nm^2")
print("no test failed")
```

Printed output:

```
Line length: 100 micrometre
Given resistance slope: 10.0 ohm/K
Given resistivity slope: 6.8e-11 ohm m/K
Extracted area: 6.80e-16 m^2
Extracted area: 680.0 nm^2
Side of equivalent square: 26.1 nm
Slope of simulated 20 nm x 34 nm line: 10.0000 ohm/K
Model thermal resistivity at 300 K: 2.0e-08 ohm m
Model residual resistivity: 2.0e-08 ohm m
Resistance at 290 K: 5782.4 ohm
Resistance at 300 K: 5882.4 ohm
Resistance at 310 K: 5982.4 ohm
Wrong area, residual part ignored: 340.0 nm^2
Section modulation amplitude: 20 percent
Effective area with modulation: 666.3 nm^2
Model expansion coefficient: 2.0e-05 1/K
Expansion term alpha*rho: 8.0e-13 ohm m/K
Area corrected for free expansion: 672.0 nm^2
Liner to copper resistance ratio: 50 (no unit)
Total slope with liner: 9.612 ohm/K
Apparent area with liner: 707.5 nm^2
Area if resistivity slope is 5% larger: 714.0 nm^2
no test failed
```
